Dear colleague,

This letter infers three constants of the Frank–van der Merwe model from readings on one atomic row in the top layer of Pt(111): the spring constant $k$, the height $W$ of the substrate potential and the misfit $f$. From them it decides whether solitons lower the energy of the row, and whether they meet a barrier at a free end. All readings below were made for this exercise and rounded as data are.

**The readings.** The row has period $b=$ 0.28 nm where it is in registry with the layer below, and $b$ is taken as free of error. Along one soliton, atom $n$ is displaced by $b\xi_n$ towards smaller $n$:

| atom $n$ | 0 | 3 | 6 | 9 | 12 |
|---|---|---|---|---|---|
| $\xi_n$ | 0.12 | 0.25 | 0.46 | 0.70 | 0.86 |

Each $\xi_n$ has the standard error $\sigma=$ 0.01. Two further values are of the kind a total-energy calculation yields:

- The springs of the registered row pull with a tension $T=$ 2.56 ± 0.05 eV/nm.
- One soliton far from the ends changes the energy of a long row by $G=$ −0.10 ± 0.02 eV. The number of atoms is the same with and without the soliton, and both ends are free.

All errors are standard errors and independent. What are $k$, $W$ and $f$, and how well are they known?

**The model.** The atoms sit at $x_n=b(n-\xi_n)$. Springs of natural length $b(1-f)$ join neighbours, with $f>0$, so the row would like to contract. The substrate contributes $(W/2)(1-\cos 2\pi\xi_n)=W\sin^2\pi\xi_n$ per atom. I treat $n$ as continuous, which presumes that $\xi$ varies slowly from atom to atom, and I leave out thermal motion. With $K=kb^2$, the energy relative to the registered row is

$$E=\int\left[\frac K2\,\xi'^2+W\sin^2\pi\xi-Kf\,\xi'\right]dn .$$

Define $l_0=\sqrt{K/2W}$, a length counted in atoms. Completing the square gives

$$\frac K2\xi'^2+W\sin^2\pi\xi=\frac K2\left(\xi'-\frac{\sin\pi\xi}{l_0}\right)^2+\frac K{l_0}\,\xi'\sin\pi\xi .$$

The last term integrates to a value set by the end points alone. For a passage from $\xi=0$ to $\xi=1$ the energy without the misfit term is therefore lowest when $\xi'=\sin(\pi\xi)/l_0$. For a soliton centred at $n_0$ this means

$$\xi=\frac2\pi\arctan e^{\pi(n-n_0)/l_0},\qquad E_s=\frac{2K}{\pi l_0}=\frac{4Wl_0}{\pi}=\frac2\pi\,b\sqrt{2kW}.$$

The misfit term adds $-Kf$. The relaxation of the free ends is the same with and without the soliton and cancels, so $G=E_s-Kf$. A soliton lowers the energy when

$$f>f_c=\frac{2}{\pi l_0}.$$

**The width from the profile.** The soliton becomes a straight line in the variable

$$y_n=\ln\tan\frac{\pi\xi_n}{2}=\frac{\pi}{l_0}(n-n_0).$$

Since $dy/d\xi=\pi/\sin\pi\xi$, the error of $y_n$ is $\pi\sigma/\sin\pi\xi_n$ to first order, and each point receives the weight $w_n=\sin^2\pi\xi_n$. Let $\bar n$ be the weighted mean of $n$ and $D=\sum w_n(n-\bar n)^2$. The weighted least-squares slope and the width are

$$s=\frac1D\sum w_n(n-\bar n)\,y_n,\qquad l_0=\frac\pi s,\qquad \sigma_l=\frac{l_0^2\,\sigma}{\sqrt D}.$$

The last expression follows from $\sigma_s=\pi\sigma/\sqrt D$ and $\sigma_l/l_0=\sigma_s/s$. Your five readings give $l_0=$ 12.0 ± 0.31 atoms. The sum of squared residuals, each divided by its error, is 0.69. Its expected value is 3, for five readings and two fitted constants, so the profile gives no reason to reject the model.

**The energies.** The tension of the registered row is $T=kbf$, hence $Tb=Kf$. Write $\tau=Tb$, which is 0.717 eV. Then $E_s=G+\tau$, and the three constants follow:

$$K=\frac{\pi l_0}{2}(G+\tau),\qquad W=\frac{\pi(G+\tau)}{4l_0},\qquad f=\frac{2\tau}{\pi l_0(G+\tau)} .$$

With $E_s=$ 0.617 eV, and with the errors derived next, the results are

- $k=K/b^2=$ 23.8 ± 1.1 N/m,
- $W=$ 40.4 ± 1.9 meV,
- $f=$ 0.0616 ± 0.0026.

**How the errors carry through.** To first order,

$$\frac{dK}{K}=\frac{dG+d\tau}{E_s}+\frac{dl_0}{l_0},\qquad \frac{dW}{W}=\frac{dG+d\tau}{E_s}-\frac{dl_0}{l_0}.$$

Because the errors are independent, $k$ and $W$ have the same relative error,

$$\sqrt{\frac{\sigma_G^2+\sigma_\tau^2}{E_s^2}+\frac{\sigma_l^2}{l_0^2}},\qquad \sigma_\tau=b\,\sigma_T .$$

An error in the width moves $k$ and $W$ in opposite directions, and it drops out of the product $kW$. For the misfit,

$$\frac{df}{f}=\frac{G}{E_s}\,\frac{d\tau}{\tau}-\frac{dG}{E_s}-\frac{dl_0}{l_0}.$$

The tension appears in both numerator and denominator of $f$, so its relative error is multiplied by $|G|/E_s$, here less than a fifth. The largest contribution to the error of $f$ comes from $G$. To sharpen the misfit, improve that energy first.

**Are solitons favourable?** The width cancels from the ratio

$$r=\frac f{f_c}=\frac{\tau}{G+\tau},\qquad \frac{dr}{r}=\frac{G}{E_s}\frac{d\tau}{\tau}-\frac{dG}{E_s}.$$

The data give $f_c=$ 0.0530 and $r=$ 1.16 ± 0.038. The misfit exceeds the critical one by more than three standard errors, so within the model a soliton lowers the energy of the row.

**Can they enter freely?** Hold the last atom, at the end with the largest $n$, at $\xi_e$ between 0 and 1, while $\xi\to0$ deep inside. By the completed square, the lowest energy is

$$U(\xi_e)=\frac{E_s}{2}(1-\cos\pi\xi_e)-Kf\xi_e,\qquad \frac{dU}{d\xi_e}=\frac{K}{l_0}\left(\sin\pi\xi_e-u\right),\quad u=l_0f=\frac{2r}{\pi}.$$

For $u>1$, that is $f>1/l_0$, $U$ falls all the way and a soliton enters without a barrier. For $u<1$ there is a minimum at $\sin\pi\xi_e=u$ with $\xi_e<1/2$, and a maximum at the mirror value $1-\xi_e$. Their difference in energy is the barrier

$$B=E_s\left[\sqrt{1-u^2}-u\arccos u\right].$$

Your row has $u=$ 0.740 ± 0.024, below 1 by more than three standard errors. The threshold $1/l_0$ is 0.0833, and the misfit lies between the two critical values. Differentiating $B$ with $E_s=G+\tau$ and $u=2\tau/(\pi E_s)$ gives

$$dB=\sqrt{1-u^2}\;dG+\left[\sqrt{1-u^2}-\frac2\pi\arccos u\right]d\tau .$$

The result is $B=$ 78 ± 14 meV. The width does not enter $B$, so a better profile would leave this barrier and its error unchanged. In the model, then, your registered row is metastable: a soliton would lower its energy, but must first cross $B$ at the free end.